# Hull function and small denominators in the incommensurate Frenkel-Kontorova chain, part 2

How does a chain of atoms deform in a weak periodic potential, and what changes when its mean spacing nears a simple fraction of the potential's period? The classical atoms, at rest at $x_n$, have the energy

$$E=\sum_n\left[\frac k2\,(x_{n+1}-x_n-b)^2+V_0\left(1-\cos\frac{2\pi x_n}{a}\right)\right],\qquad V_0>0 .$$

The winding number $w$ is the mean spacing over $a$; the chain is incommensurate when $w$ is irrational. With $K=4\pi^2V_0/ka^2$ and undisplaced phases $\phi_n=2\pi nw+\phi_0$, write $y_n=2\pi x_n/a=\phi_n+G(\phi_n)$. Here $\phi+G(\phi)$ is the hull function, $G$ has period $2\pi$ and zero mean, and the displacement is $aG/2\pi$. Force balance reads

$$G(\phi+2\pi w)-2G(\phi)+G(\phi-2\pi w)=K\sin\big(\phi+G(\phi)\big) \tag{1}$$

The left side, $LG$, multiplies harmonic $m$ by $-D_m$, with $D_m=4\sin^2(\pi mw)$. In $G=KG_1+K^2G_2+\dots$, each $G_j$ is odd, with harmonics up to $j$ only. (In part (g), $G_n$ instead means the value of $G$ at atom $n$.) The first and third orders are

$$LG_1=\sin\phi\quad\Rightarrow\quad G_1=-\frac{\sin\phi}{D_1}=-\frac{\sin\phi}{2-2\cos2\pi w}. \tag{2}$$

$$G_3=-\frac1{D_3}\left[\frac1{4D_1D_2}+\frac1{8D_1^2}\right]\sin3\phi-\frac1{D_1}\left[\frac1{4D_1D_2}-\frac3{8D_1^2}\right]\sin\phi. \tag{3}$$

The full coefficient $b_m$ of $\sin m\phi$ in $G$ follows from positive numbers $\beta_m$:

$$\beta_m=\frac{E_{m-1}}{2D_m},\qquad E_0=1,\qquad nE_n=\sum_{l=1}^n l\beta_lE_{n-l}. \tag{4}$$

$$b_m=2(-1)^m\beta_mK^m+O(K^{m+2}). \tag{5}$$

For a long chain with free ends, away from simple fractions, the lowest energy to second order in $K$ is at

$$w-\frac ba=-\frac{K^2\sin2\pi w}{4\pi D_1^2}. \tag{6}$$

A "relaxed chain" is a finite chain closed on itself and relaxed numerically from the force law. Part (f) now takes $w$ close to a fraction.

**Let $w=p/q+\delta$, with $p/q$ in lowest terms and $\delta$ small. Which harmonics become large, how do they grow as $\delta\to0$, and when does the expansion fail?**

*Solution.* For harmonic $q$,

$$D_q=4\sin^2(\pi p+\pi q\delta)=4\sin^2(\pi q\delta)\approx4\pi^2q^2\delta^2 .$$

For $m<q$ the number $mp/q$ is not an integer, so $D_m$ stays finite. The coefficient $E_{q-1}$ contains $\beta_1,\dots,\beta_{q-1}$ only, and therefore tends to a positive limit. Hence

$$b_q\approx(-1)^q\,\frac{K^qE_{q-1}}{D_q}\approx(-1)^q\,\frac{K^qE_{q-1}}{4\pi^2q^2\delta^2}. \tag{7}$$

The physical reason is the one met at first order. From one atom to the next, the argument $q\phi$ of harmonic $q$ advances by $2\pi qw=2\pi p+2\pi q\delta$. The $p$ whole turns have no effect, so harmonic $q$ looks to the atoms like a wave of very small wavenumber. Such a wave hardly strains the bonds, and even a weak source drives it far. The source is weak, because the substrate force acts on this harmonic only through $q$ successive powers of $K$.

Higher harmonics inherit the small denominator. The claim is

$$\beta_m\propto|\delta|^{-2\lfloor m/q\rfloor},$$

where $\lfloor\cdot\rfloor$ denotes the integer part. Assume it for all indices below $m$. The coefficient $E_{m-1}$ is a sum of positive products $\beta_{l_1}\beta_{l_2}\cdots$ with $l_1+l_2+\dots=m-1$. The power of $1/\delta^2$ in such a product is $\sum_i\lfloor l_i/q\rfloor$, which is at most $\lfloor(m-1)/q\rfloor$. This value is reached by taking as many factors $\beta_q$ as fit and filling up with $\beta_1$. All terms are positive, so it cannot cancel. Division by $D_m$ adds one more power when $q$ divides $m$ and none otherwise, which gives $\lfloor m/q\rfloor$ in total.

Numerically, reducing $\delta$ from $10^{-4}$ to $10^{-5}$ near $w=2/5$ gives the powers of $\delta$ as $0.000$, $-2.000$, $-1.998$ and $-4.000$ for $m=4$, 5, 7 and 10. The claim gives $0$, $-2$, $-2$ and $-4$.

The leading part of harmonic $jq$ thus scales as $(K^q/\delta^2)^j$. The leading terms stay ordered only if $K^q\ll\delta^2$, up to a numerical factor. A more practical measure comes from an estimate. A slow shift $u$ of the phase changes a source $\sin q\phi$ into $\sin(q\phi+qu)$, so treating it to lowest order needs $q|u|\ll1$. With $u$ of size $b_q$ this suggests

$$\varepsilon=q\,|b_q|\ll1 .$$

This measure concerns harmonic $q$ itself. For $q\ge3$ the smaller harmonic $q-1$ receives from it a term of relative size $cK^2/\delta^2$ and can depart from its leading value sooner. The factor $c$ is small: near $w=1/3$ it is about $3.5\times10^{-4}$. Even so, at $w=33/100$ and $K=0.1$ the second harmonic of the relaxed chain is 31 % above its leading value, while $\varepsilon$ is only 0.03.

Take $q=3$ as an example. At $w=1/3$, $D_1=D_2=4\sin^2(\pi/3)=3$, so

$$E_2=\beta_2+\tfrac12\beta_1^2=\tfrac1{36}+\tfrac1{72}=\tfrac1{24}.$$

Closed chains with $w=10/31$, $20/61$ and $33/100$, all at $K=0.1$, give:

| $\delta$ | $D_3$ | $b_3$, relaxed chain | $b_3$, leading order |
|---|---|---|---|
| $-0.01075$ | 0.0409 | $-0.0010257$ | $-0.0010254$ |
| $-0.00546$ | 0.0106 | $-0.0039392$ | $-0.0039384$ |
| $-0.00333$ | 0.00395 | $-0.010565$ | $-0.010565$ |

For the last row, equation (7) with the limiting $E_2$ gives $-0.001/(24\times0.00395)=-0.0105$. The table uses $E_2$ at the actual $w$. The third harmonic grows tenfold while $K$ is held fixed and $w$ changes by less than 0.01.

At the last $w$, raising $K$ to 0.2 gives $\varepsilon=0.254$ from the leading formula, and the relaxed chain has 0.982 of the predicted $b_3$. At $K=0.3$, $\varepsilon=0.856$ and the ratio falls to 0.844. The number $K$ is still well below one there, and so is $K/D_1\approx0.1$. The failure comes from the third harmonic, and a first-order formula gives no warning of it.

### (g) At the fraction itself

**Set $w=p/q$. The denominator $D_q$ is now zero. What does the source that it should have divided do to the chain?**

*Solution.* Consider a state that repeats after $q$ atoms, with undisplaced phases $\phi_n=\phi+2\pi np/q$. Summed over the $q$ atoms, the second differences cancel, so the mean of $K\sin y_n$ must vanish. For a general $\phi$ it does not, and the chain has to be held by an external force $F$ on each atom. In the dimensionless equation this force is $f=2\pi F/ka$, and

$$LG=K\sin(\phi_n+G_n)-f,\qquad f=\text{mean of }K\sin(\phi_n+G_n).$$

Below order $K^q$ the sources contain harmonics $m<q$ only. Their denominators are finite, and their mean over the $q$ phases is zero, so the earlier solution stands. At order $K^q$ the source contains $\sin q\phi_n$, which equals $\sin q\phi$ on every atom. This part is a uniform force, and no arrangement of the bonds can balance it. Its coefficient is $-D_q$ times $2(-1)^q\beta_q$, in which $D_q$ cancels:

$$f=(-1)^{q+1}E_{q-1}K^q\sin q\phi+\text{higher orders}. \tag{8}$$

Rings of $q$ atoms held at a fixed mean phase, with $K=0.1$, confirm the coefficient. For $w=1/2$, $1/3$ and $2/5$ the computed values of $f/(K^q\sin q\phi)$ are $-0.12500$, $0.04164$ and $0.00871$. Equation (8) gives $-1/8$, $1/24=0.04167$ and $0.00871$.

So for small nonzero $K$ the only phases that need no force are those with $\sin q\phi=0$. An incommensurate chain that has a continuous hull function has a continuous family of equilibria, one for each $\phi$; here there is no such family. The chain is locked to the substrate, with a force threshold of order $K^q$.

The work done in moving the phase slowly fixes which positions are preferred. The mean position changes by $a\,d\phi/2\pi$, so the energy per atom in units of $ka^2$ changes by $f\,d\phi/4\pi^2$. Minima along this path lie where $f$ vanishes and rises. For odd $q$ this includes $\phi=0$, with an atom in a well. For $q=2$ it is $\phi=\pi/2$: the two atoms sit on either side of a crest, and both can relax towards a well.

### (h) Irrational winding numbers

**Every irrational $w$ has fractions arbitrarily close to it. Do the small denominators then destroy the expansion for every $w$?**

*Solution.* Dirichlet's approximation theorem says that for irrational $w$ there are infinitely many fractions with $|qw-p|<1/q$. For these,

$$D_q=4\sin^2\big(\pi(qw-p)\big)<\frac{4\pi^2}{q^2}.$$

The denominators therefore have no positive lower bound. What matters is how fast they fall compared with $K^q$.

For the golden mean $w=(\sqrt5-1)/2$ the closest fractions have Fibonacci numbers as denominators. With $q=F_n=[w^{-n}-(-w)^n]/\sqrt5$ and $p=F_{n-1}$, direct substitution and $w+1/w=\sqrt5$ give $|qw-p|=w^n$. As $F_n$ tends to $w^{-n}/\sqrt5$, the product $q|qw-p|$ tends to $1/\sqrt5$, and

$$q^2D_q\to\frac{4\pi^2}5=7.8957 .$$

At $q=89$ the value is already 7.8954. A denominator that falls as $1/q^2$ is no match for a factor $K^q$ with $K<1$. This alone does not prove convergence, because $\beta_m$ contains products of many denominators. The Kolmogorov-Arnold-Moser theorem, quoted here without proof, settles the matter. If $|qw-p|\ge c/q^\tau$ for all $q$, with some positive $c$ and $\tau$, the series converges for small enough $K$. Numbers with this property are called Diophantine, and the golden mean is one of them.

There are also irrational numbers for which the series fails at any strength. Since $E_{m-1}$ contains the term $\beta_{m-1}$ and all other terms are positive or zero, and since $D_m\le4$,

$$\beta_m\ge\frac{\beta_{m-1}}{2D_m}\ge\frac{\beta_{m-1}}8 .$$

With $\beta_1=1/2D_1\ge1/8$ this gives $\beta_{q-1}\ge8^{-(q-1)}$, and one more step with $D_q$ kept gives

$$\beta_q\ge\frac{8^{1-q}}{2D_q}.$$

If the series converged uniformly in $\phi$ at some $K>0$, its terms $K^qG_q$ would be bounded, and so would their Fourier coefficients $2\beta_qK^q$. But if $D_q$ falls faster than every exponential along some sequence of $q$, the lower bound makes $\beta_qK^q$ unbounded for every $K>0$.

Such $w$ exist. Take a decimal fraction with digits 1 at places $a_1,a_2,\dots$ and 0 elsewhere, with $a_1=1$ and $a_{n+1}=10^{2a_n}$. With $q=10^{a_n}$, the distance from $qw$ to the nearest integer is about $10^{a_n-q^2}$.

Irrationality thus makes every coefficient finite, but convergence needs more: $w$ must keep a sufficient distance from all fractions.

### (i) A row of MoS2 on MoSe2

**Take a row of a MoS2 monolayer on MoSe2, with the rough typical values $b=0.316$ nm, $a=0.329$ nm, a sheet modulus of 150 N/m and $V_0=0.020$ eV per cell. Find the modulation of the row. Is a small denominator at work? Which neglected effects matter most?**

*Solution.* A close-packed row has width $b\sqrt3/2$. A bond of length $b$ in a strip of this width has the spring constant

$$k=150\times\frac{\sqrt3}2=129.9\ \text{N/m}=810.8\ \text{eV/nm}^2 .$$

Then

$$K=\frac{4\pi^2\times0.020}{810.8\times0.329^2}=0.0090 .$$

We fix $w=b/a=0.9605$, a misfit $s=1-w$ of 3.95 %. The nearby fraction is $1/1$, so the small denominator is $D_1$ itself:

$$D_1=4\sin^2(\pi\times0.03951)=0.0613,\qquad\frac K{D_1}=0.147 .$$

The modulation repeats every $1/s=25.3$ atoms, or 8.0 nm, the moiré period. Its first-order amplitude is

$$\frac a{2\pi}\frac K{D_1}=\frac{0.329\times0.1467}{2\pi}=0.00768\ \text{nm}.$$

With the third-order term it is 0.00763 nm, equal to the relaxed chain's value at this precision. The peak bond strain is 0.62 %. A weak substrate force, $K$ below 0.01, has been amplified sixteenfold by $1/D_1$.

Other small denominators are harmless here. As $25w$ is close to 24, $D_{25}=0.0058$ is ten times smaller than $D_1$. The leading 25th harmonic is nevertheless only $2\times10^{-33}$ nm, which is zero for any physical purpose.

As a limit for first order we take $K/D_1=1$, that is $\sin\pi s=\sqrt K/2$, or $s=1.5$ %. The failure is gradual: the relaxed chain has 0.80 of the first-order amplitude at this misfit and 0.55 at 1.0 %. For a rigid substrate, these values of $k$ and $V_0$, and $w$ held fixed, a misfit $1-w$ well below the limit calls for a description by wide regions in registry, separated by misfit dislocations. This limit does not apply when $w$ is free: a long row on the rigid substrate has its lowest energy in full registry, $w=1$, once $1-b/a$ is below $2\sqrt K/\pi^2=1.9$ %, where $K/D_1$ is still about 0.6.

The largest correction that was sized for the static amplitude is the compliance of the substrate. If it is a free layer of equal modulus, it is pushed by the opposite force and moves about as far. The linear response of two coupled chains raises the relative displacement by a factor of about 2. The printed 1.989 belongs to linear interpolation between substrate sites and a substrate spring $kb/a$; band-limited interpolation gives 2.00 with that spring and 1.96 with a spring $k$. The effective $K/D_1$ becomes about 0.29, the relative amplitude becomes 0.015 nm to first order, and the limiting misfit at fixed $w$ rises by about $\sqrt2$, to 2.1 %. A thick substrate was not computed.

The shape of the potential matters for the second harmonic. With the pure cosine this harmonic is $1.4\times10^{-4}$ nm. Adding $rV_0[1-\cos(4\pi x/a)]$ to the potential gives a direct first-order source $2rK\sin2\phi$, hence a term $-2rK/D_2$ in $b_2$. For an assumed $r=0.05$ the relaxed chain has $-0.5\times10^{-4}$ nm: a 5 % admixture reverses the sign. The second harmonic of a real film cannot be predicted from $V_0$ alone.

For a very long row with free ends, equation (6) puts the lowest energy at a $w$ shifted by $4.2\times10^{-4}$ towards 1, which is 1.1 % of the misfit; beyond second order in $K$ the shift is $4.3\times10^{-4}$. A finite row can be held by its ends in other stable states; for 1000 atoms some of these have $w$ several thousandths away from $b/a$. With a rough anharmonic slope of 6, meaning that the relative stiffness changes by six times the strain, the bond stiffness changes by 3.7 % at the peak strain.

Temperature is more serious for a single row. In a classical row without a substrate, each bond length varies independently with variance $k_BT/k$, where $k_B$ is Boltzmann's constant. At 300 K, $k_BT=0.02585$ eV, and over one moiré period the relative displacement has the root-mean-square value

$$\sqrt{25.3\times0.02585/810.8}=0.028\ \text{nm},$$

or 0.54 rad of substrate phase. This exceeds the static amplitude, so the calculated pattern is that of a row at rest, not a snapshot at room temperature. Classical statistics suit the moiré wave itself, whose phonon energy of 3.6 meV is well below $k_BT=25.9$ meV.

The real pair is a sheet on a sheet. Its lattice constants are close to the rough values used, while the modulus and above all $V_0$ are less certain. Doubling $V_0$ would double the first-order amplitude at fixed $w$. A real bilayer has a hexagonal moiré pattern, can be rotated, and can relax out of plane; neighbouring rows also restrain the thermal motion of each row. None of these effects was computed. The amplitude of 0.008 nm is therefore a model estimate of size. Of the assumptions that were tested for the static amplitude, the rigid substrate moves it most, by a factor of two. The remaining figures are in the numerical output below.

## Values computed for the example and the checks

```
Low orders, w = 89/144, K = 0.03 (dimensionless)
 D1, D2, D3 = 3.4746, 1.8257, 0.7825
 b1 chain -8.634265e-03, first order -8.634200e-03
 b2 chain 7.094843e-05, second order 7.093926e-05
 b3 chain -1.717180e-06, third order -1.717174e-06
Error of the 7th-order sum at K=0.1, 0.2: 2.54e-10, 6.71e-08; power 8.05
Near w = 1/3, K = 0.1: delta, D3, b3 chain, b3 leading order
 -0.010753  0.04094  -1.02569e-03  -1.02535e-03
 -0.005464  0.01060  -3.93924e-03  -3.93837e-03
 -0.003333  0.00395  -1.05647e-02  -1.05654e-02
Same w as last row, stronger K: K, epsilon = 3|b3 leading|, chain/leading
 0.2  0.254  0.982
 0.3  0.856  0.844
Near w = 2/5: harmonic m and power of delta in its leading amplitude
 m=4: 0.000, m=5: -2.000, m=7: -1.998, m=10: -4.000
Locking at w = p/q, K = 0.1: mean force/(K^q sin(q phi)), predicted
 1/2  -0.124999  -0.125000
 1/3  0.041640  0.041667
 2/5  0.008711  0.008713
Golden mean: q^2 D_q at q=89 7.89543, limit 4 pi^2/5 = 7.89568
MoS2 row on MoSe2 (rough inputs): b = 0.316 nm, a = 0.329 nm
 sheet modulus 150 N/m, V0 = 0.020 eV, T = 300 K
 k = 129.9 N/m = 810.8 eV/nm^2, K = 0.00900
 w = 0.96049, misfit 1-w = 3.951 %, D1 = 0.06132, K/D1 = 0.1467
 moire period 25.31 atoms = 8.00 nm
 amplitude |b1|a/(2pi): first order 0.007682 nm, to third order 0.007631 nm
 amplitude from relaxed chain 0.007631 nm; peak bond strain 0.621 %
 second harmonic: chain 1.416e-04 nm, formula 1.431e-04 nm
 misfit at which K/D1 = 1: 1.510 %
 D25 = 0.00583, yet leading 25th harmonic is only 2.0e-33 nm
Neglected: equally stiff substrate layer multiplies K/D1 by 1.989
 corrugation harmonic r = 0.05: second harmonic becomes -4.723e-05 nm
 relaxed w - b/a = 4.21e-04, i.e. 1.07 % of the misfit
 thermal wander over a moire period 0.0284 nm = 0.543 rad of phase
 moire-wave phonon 3.60 meV against kT = 25.85 meV
 bond stiffness change at peak strain, rough slope 6: 3.73 %
```
